# Crystallised depth profile of a thin oxide film that nucleates at one interface

## Problem

An amorphous film of Hf$_{0.5}$Zr$_{0.5}$O$_2$ with thickness $h$ = 3 nm lies on a flat electrode and is held at constant temperature from time $t=0$. The height $z$ is measured from the electrode, so the film fills $0\le z\le h$. It is unbounded in the two lateral directions. Describe its crystallisation with the following model.

1. Nucleation events occur in the plane $z=0$ and nowhere else. They are independent and uniformly distributed in position and time (a Poisson process), with a constant rate $J$ per unit area.
2. An event on a part of the interface that is still amorphous starts a grain of zero initial size. An event on a part that has already crystallised has no effect.
3. Every boundary between crystal and amorphous material advances along its normal at the same constant speed $v$. Growth stops where a grain meets another grain or a face of the film.
4. All crystal polymorphs count as one crystalline state, and crystallisation leaves the volume unchanged.

Take the assumed values $J$ = 1.0 × 10¹⁰ cm$^{-2}$ s$^{-1}$ and $v$ = 0.5 nm/s. Since they are assumed, every numerical result below belongs to the model and is no property of the real oxide.

**(a)** Derive the amorphous fraction $a(z,t)$ of the plane at height $z$.

**(b)** Find the crystallised fraction at the electrode, at the heights 1 nm and 2 nm, and at the top face, for the times $t_1$ = 5 s, $t_2$ = 30 s and $t_3$ = 60 s.

**(c)** Derive the total amorphous fraction $A(t)$ of the film and its thin-film limit. Evaluate both at $t_2$, and bound the difference between them.

**(d)** Find the anneal time that brings $A$ down to $A_*$ = 0.01, and the time at which the top face reaches the same value.

**(e)** Find the Avrami exponent, defined as the local slope $n=d\ln(-\ln A)/d\ln t$, at $t_1$ and $t_2$.

**(f)** Find the final number of grains per unit area, and show how it separates the effects of $J$ and $v$.

## Solution

At each prompt marked **Predict**, write down an answer before reading on.

### Step 1. Decide when a point is crystalline

Fix a point P at height $z$. Consider a nucleation event at a point Q of the interface at time $\tau$, and let $r$ be the lateral distance between Q and P. A front that leaves Q and travels freely reaches P by time $t$ if

$$\sqrt{r^2+z^2}\le v\,(t-\tau). \tag{1}$$

> **Predict.** An event may fall on interface that has already crystallised, or its grain may be blocked by a neighbour on the way to P. Must such events be removed before condition (1) is used to decide whether P is crystalline?

They need not be removed. Suppose that an event satisfies (1). Just after time $\tau$ the point Q is crystalline, either because the event started a grain or because an earlier grain had covered Q. Now let a marker move from Q to P along the straight line at speed $v$. The film is a flat slab, so this line stays inside it.

The marker cannot overtake the crystal. Any boundary with amorphous material that it reaches is advancing at speed $v$ along its normal, and the marker's velocity component along that normal is at most $v$. The marker arrives at P no later than $t$, so P is crystalline at time $t$, whichever grain it belongs to.

Conversely, if P is crystalline, a front has travelled to it from some nucleus at speed $v$ along a path at least as long as the straight line. That nucleus satisfies (1). Hence **P is amorphous at time $t$ precisely when no event satisfies (1)**, and the events may be counted at the full rate $J$ over the whole interface.

### Step 2. Count the events that can reach the point

> **Predict.** For a fixed birth time $\tau$, what region of the interface satisfies (1)? What is the latest birth time that can contribute?

Squaring (1) gives $r^2\le v^2(t-\tau)^2-z^2$. The region is a disc centred directly below P, with area

$$S(\tau)=\pi\left[v^2(t-\tau)^2-z^2\right].$$

The disc shrinks to a point at $\tau=t-z/v$, because a nucleus directly below P needs the time $z/v$ to reach it. For $t\le z/v$ no birth time is early enough, and the expected number $N$ of events that satisfy (1) is zero.

For $t>z/v$, the interval $d\tau$ contributes $J\,S(\tau)\,d\tau$ events on average. With the age $w=t-\tau$ as the variable of integration,

$$N(z,t)=\pi J\int_{z/v}^{t}\left(v^2w^2-z^2\right)dw=\pi J\left[\frac{v^2w^3}{3}-z^2w\right]_{z/v}^{t}.$$

At the lower limit the bracket equals $z^3/(3v)-z^3/v=-2z^3/(3v)$. Subtracting it gives

$$N(z,t)=\pi J\left(\frac{v^2t^3}{3}-z^2t+\frac{2z^3}{3v}\right),\qquad t>\frac{z}{v}. \tag{2}$$

Each term in parentheses has the unit nm$^2$ s, and $J$ has the unit nm$^{-2}$ s$^{-1}$. Thus $N$ is a pure number, as a count must be.

### Step 3. Turn the count into a fraction

> **Predict.** The mean count $N$ grows without limit, so $1-N$ cannot be the amorphous fraction. What is the probability that the actual count is zero?

Divide the set of positions and birth times that satisfy (1) into $m$ small cells, each with the expected count $N/m$. To first order in $1/m$, a cell is empty with probability $1-N/m$. The cells are independent by premise 1, so the probability that all are empty is

$$\lim_{m\to\infty}\left(1-\frac{N}{m}\right)^m=e^{-N}.$$

All points at the same height are statistically equivalent. This probability is therefore also the expected amorphous fraction of the plane at that height, and the answer to **(a)** is

$$a(z,t)=\begin{cases}1, & t\le z/v,\\[4pt] \exp\left[-\pi J\left(\dfrac{v^2t^3}{3}-z^2t+\dfrac{2z^3}{3v}\right)\right], & t>z/v.\end{cases} \tag{3}$$

Under premises 1 to 4 this holds for any thickness. The thickness does not appear in (3): the top face cuts the profile off at $z=h$ and leaves it unchanged below.

### Step 4. Find the shape of the profile

> **Predict.** Does the crystallised fraction $1-a$ fall most steeply at the electrode, where all the nuclei are? Does it jump at the leading height $z=vt$?

The cubic in (2) has a double root at $z=vt$, and it factorises as

$$N=K\,(vt-z)^2\,(vt+2z),\qquad K=\frac{\pi J}{3v}. \tag{4}$$

Its derivatives for $z<vt$ are

$$\frac{\partial N}{\partial z}=-2\pi Jz\left(t-\frac{z}{v}\right),\qquad \frac{\partial N}{\partial t}=\pi J\left(v^2t^2-z^2\right). \tag{5}$$

The crystallised fraction has the slope $e^{-N}\,\partial N/\partial z$. This is negative for $0<z<vt$ and vanishes at both ends of that interval. The profile therefore starts flat at the electrode, falls with height, and meets zero at $z=vt$ with neither a jump nor a kink. Both answers are no.

The flat start comes from the geometry of Step 2. Raising P from the interface to a small height $z$ reduces each disc area by $\pi z^2$, which is of second order in $z$.

### Step 5. Put in the numbers

In nanometres and seconds, $J$ = 1.0 × 10⁻⁴ nm$^{-2}$ s$^{-1}$. The constant in (4) is then

$K$ = $\pi$ × (1.0 × 10⁻⁴ nm$^{-2}$ s$^{-1}$) / (3 × 0.5 nm/s) = 2.094 × 10⁻⁴ nm$^{-3}$.

The shortest time in which a front can cross the film is $h/v$ = (3 nm)/(0.5 nm/s) = 6.0 s.

> **Predict.** At which of the three times is the top face still wholly amorphous? At $t_2$, will the top and bottom of the film differ greatly?

Since $t_1<h/v<t_2$, the top face is untouched at $t_1$ and partly crystallised at the two later times. At $t_2$ the greatest distance that a front can have covered is $vt_2$ = 15 nm. Equation (4) gives, at the two faces,

$N(0,t_2)$ = (2.094 × 10⁻⁴ nm$^{-3}$) × (15 nm)$^3$ = 0.7069,

$N(h,t_2)$ = (2.094 × 10⁻⁴ nm$^{-3}$) × (12 nm)$^2$ × (21 nm) = 0.6333.

The same calculation at the other heights and times gives the answer to **(b)**, the crystallised fraction $1-e^{-N}$:

| Height $z$ | At 5 s | At 30 s | At 60 s |
|---|---|---|---|
| 0 (electrode) | 0.327 % | 50.7 % | 99.65 % |
| 1 nm | 0.212 % | 50.2 % | 99.64 % |
| 2 nm | 0.0340 % | 49.0 % | 99.62 % |
| 3 nm (top face) | 0 | 46.9 % | 99.59 % |

At $t_1$ the crystal is confined below $vt_1$ = 2.5 nm, and less than one per cent of any plane has crystallised. At $t_2$ about half of each plane has crystallised, and the two faces differ by 3.8 percentage points.

### Step 6. Average over the thickness and take the thin-film limit

Slices of equal thickness hold equal volumes, so the total amorphous fraction is the average of (3) over $0<z<h$. Write $\langle\dots\rangle$ for this average, with $N=0$ above $z=vt$. Then

$$A(t)=\langle e^{-N}\rangle=\frac{1}{h}\int_0^{b}e^{-N(z,t)}\,dz+\frac{h-b}{h},\qquad b=\min(h,vt). \tag{6}$$

The last term is the layer that no front has yet reached. It vanishes for $t\ge h/v$.

> **Predict.** To call the film thin, $h$ must be compared with another length. Which length can be built from $J$ and $v$?

The ratio $v/J$ has the unit nm$^3$, so its cube root is a length. Choose the numerical factor so that $N(0,t)=(t/t_0)^3$:

$$t_0=\left(\frac{3}{\pi Jv^2}\right)^{1/3},\qquad \ell=vt_0=\left(\frac{3v}{\pi J}\right)^{1/3}=K^{-1/3}. \tag{7}$$

Here $t_0$ is the time at which the amorphous fraction of the interface has fallen to $1/e$, and $\ell$ is the distance that a front covers in that time. Introduce the pure numbers $\theta=t/t_0$, $\zeta=z/\ell$ and $\eta=h/\ell$. Equation (2) becomes

$$N=\theta^3-D,\qquad D=3\theta\zeta^2-2\zeta^3,\qquad \zeta<\theta. \tag{8}$$

The deficit $D$ is the number of events that reach a point on the interface but fail to reach the point at height $z$ above it, on average. For $\theta\ge\eta$, equation (6) reads

$$A=e^{-\theta^3}\,\langle e^{D}\rangle. \tag{9}$$

The thin-film limit is $\eta\to0$ at fixed $\theta$. Since $\zeta\le\eta$, the deficit then tends to zero at every height, and $A$ tends to

$$A_{\text{thin}}=e^{-\theta^3}=\exp\left(-\frac{\pi Jv^2t^3}{3}\right). \tag{10}$$

For the data of the problem,

$\ell$ = (2.094 × 10⁻⁴ nm$^{-3}$)$^{-1/3}$ = 16.84 nm,

$t_0$ = (16.84 nm)/(0.5 nm/s) = 33.68 s,

$\eta$ = (3 nm)/(16.84 nm) = 0.1782.

At $t_2$ the scaled time is $\theta$ = 0.8908, and $A_{\text{thin}}$ = 0.4932.

### Step 7. Bound the error of the thin-film limit

> **Predict.** Is the true $A$ above or below $A_{\text{thin}}$? Is the relative difference of first or of second order in $\eta$?

For $\theta\ge\eta$ the derivative $\partial D/\partial\zeta=6\zeta(\theta-\zeta)$ is non-negative throughout the film. The deficit therefore rises from zero at the electrode to its greatest value $D_h$ at the top face, and (9) gives $A>A_{\text{thin}}$. The greatest value and the mean are

$$D_h=3\theta\eta^2-2\eta^3,\qquad \langle D\rangle=\frac{1}{\eta}\int_0^\eta D\,d\zeta=\theta\eta^2-\frac{\eta^3}{2}. \tag{11}$$

Two bounds follow from the convexity of the exponential. First, its graph lies above its tangent at $\langle D\rangle$, and averaging gives Jensen's inequality $\langle e^D\rangle\ge e^{\langle D\rangle}$. Second, between $0$ and $D_h$ its graph lies below the chord, so $e^D\le1+D\,(e^{D_h}-1)/D_h$. Averaging this as well and inserting both results in (9) gives

$$e^{\langle D\rangle}\le\frac{A}{A_{\text{thin}}}\le1+\langle D\rangle\,\frac{e^{D_h}-1}{D_h}. \tag{12}$$

At fixed $\theta$, both bounds equal $1+\langle D\rangle$ up to terms of order $\eta^4$. Consequently

$$\ln A=-\theta^3+\theta\eta^2-\frac{\eta^3}{2}+O(\eta^4). \tag{13}$$

The leading correction is of second order in $\eta$, because the profile starts flat at the electrode.

At $t_2$, equation (11) gives $D_h$ = 0.0735 and $\langle D\rangle$ = 0.0254. The bounds (12) then place $A$ between 0.5059 and 0.5062 without any numerical integration. Integrating (6) numerically completes the answer to **(c)**:

$A(t_2)$ = **0.5060**, compared with $A_{\text{thin}}$ = **0.4932**.

The total amorphous fraction exceeds its thin-film limit by 2.6 % of the latter.

### Step 8. Find the anneal time

By (5), $N$ increases with time wherever it is positive. Thus $A$ decreases steadily and passes through $A_*$ once. In the thin-film limit, (10) gives the scaled time $\theta_*=[\ln(1/A_*)]^{1/3}$ = 1.664, and so

$t_{\text{thin}}=\theta_*t_0$ = 1.664 × 33.68 s = 56.03 s.

> **Predict.** A front needs 6.0 s to cross the film. Should that whole time be added to $t_{\text{thin}}$?

It should not. Put $\theta=\theta_*+\delta$ in (13) and require $\ln A=-\theta_*^3$. To leading order, $-3\theta_*^2\,\delta+\theta_*\eta^2=0$, so $\delta=\eta^2/(3\theta_*)$. Using $\eta t_0=h/v$ to restore the units gives the delay

$$\Delta t=t_0\,\delta=\frac{(h/v)^2}{3\,t_{\text{thin}}}. \tag{14}$$

Here $\Delta t$ = (6.0 s)$^2$/(3 × 56.03 s) = 0.21 s, which is less than a tenth of the crossing time. The grains grow upward and sideways at once: for a nucleus at lateral distance $r\gg z$, the path $\sqrt{r^2+z^2}$ exceeds $r$ by about $z^2/(2r)$, a small part of $z$.

The corrected estimate is $t_{\text{thin}}+\Delta t$ = 56.24 s. Solving $A(t)=A_*$ numerically with (6) gives **56.24 s**.

For the top face, set $\zeta=\eta$ in (8) and solve

$$\theta^3-3\theta\eta^2+2\eta^3=\ln(1/A_*)$$

for the root with $\theta>\eta$. It is $\theta$ = 1.681, which corresponds to **56.63 s**. Since $a$ increases with height, no plane of the film has an amorphous fraction above $A_*$ after this time. These two times answer **(d)**.

### Step 9. Follow the Avrami exponent

The thin-film law (10) has $-\ln A=\theta^3$ and therefore $n=3$. One power of time comes from the accumulation of nuclei and two come from the area of a growing disc.

> **Predict.** Before any front has reached the top face, is $n$ smaller or larger than 3?

It is larger, because the grains still grow in three dimensions. For $\theta\le\eta$ the count is nonzero up to $\zeta=\theta$, and its average is

$$\langle N\rangle=\frac{1}{\eta}\int_0^\theta\left(\theta^3-3\theta\zeta^2+2\zeta^3\right)d\zeta=\frac{\theta^4}{2\eta}=\frac{\pi Jv^3t^4}{6h}. \tag{15}$$

As a check, add the volumes of freely growing hemispheres of all ages and divide by the film volume. This gives $(J/h)\int_0^t\tfrac{2}{3}\pi(vw)^3\,dw$, which is the same expression.

In this stage $N\le\eta^3$ at every height. Expanding the exponential in (6) gives $-\ln A=\langle N\rangle\,[1+O(\eta^3)]$, so $n=4$ to leading order.

For $\theta\ge\eta$, equations (8) and (11) give $\langle N\rangle=\theta^3-\theta\eta^2+\eta^3/2$. Again take $-\ln A\approx\langle N\rangle$, as in (13), and write $u=\theta/\eta=vt/h$. Then

$$n\approx\frac{3u^3-u}{u^3-u+\tfrac12},\qquad u\ge1. \tag{16}$$

This equals 4 at $u=1$ and tends to 3 for large $u$. At $t_2$, where $u$ = 5.0, it gives 3.071.

Differentiating (6) directly gives the slope without this approximation:

$$n=\frac{t\,\langle e^{-N}\,\partial N/\partial t\rangle}{-A\ln A}. \tag{17}$$

Numerical integration of (17) gives the answer to **(e)**: $n$ = **3.999** at $t_1$ and $n$ = **3.071** at $t_2$.

The stage with $n$ near 4 ends at $t=h/v$. Since $1-e^{-N}\le N$, equation (15) limits the fraction crystallised by then to $\eta^3/2$ = 0.28 %. The rest of the film crystallises after the crossing time.

### Step 10. Separate nucleation from growth

> **Predict.** Double $v$ and divide $J$ by 4. What happens to the thin-film curve, to the final grain size, and to the excess of $A$ over $A_{\text{thin}}$?

Equation (10) contains $J$ and $v$ in the single combination $Jv^2$, so the thin-film curve stays the same. To find the grain size, count the events that do start grains. Whether a site is amorphous is decided by earlier events, and a new event is independent of those. Grains therefore appear at the rate $J\,a(0,t)$ per unit area, and their final number per unit area is

$$\rho=J\int_0^\infty e^{-(t/t_0)^3}dt=Jt_0\,\Gamma(4/3)=\frac{3\,\Gamma(4/3)}{\pi\ell^2}. \tag{18}$$

The substitution $y=(t/t_0)^3$ turns the integral into $t_0\,\Gamma(1/3)/3=t_0\,\Gamma(4/3)$, where $\Gamma$ is the gamma function. The last form uses (7). With the data,

$\rho$ = (1.0 × 10⁻⁴ nm$^{-2}$ s$^{-1}$) × (33.68 s) × 0.8930 = 0.00301 nm$^{-2}$,

or **3.01 × 10¹¹ cm$^{-2}$**. Define the grain diameter $d$ as that of a circle with the mean area $1/\rho$ per grain:

$$d=\frac{2}{\sqrt{\pi\rho}}=\frac{2\ell}{\sqrt{3\,\Gamma(4/3)}}. \tag{19}$$

This gives $d$ = 20.6 nm, or 6.9 times the thickness. Because $d$ is proportional to $\ell$, the thin-film condition $\eta\ll1$ says that the final grains are much wider than the film is thick.

Doubling $v$ at fixed $Jv^2$ leaves $t_0$ unchanged and doubles $\ell$. The grain diameter becomes 41.2 nm and $\eta$ is halved. At $t_2$, equation (6) now gives $A$ = 0.4965, so the excess over the thin-film limit drops from 2.6 % to 0.68 %. The ratio of the two excesses is 3.9, close to the factor 4 that the term $\theta\eta^2$ in (13) predicts.

To complete **(f)**, invert (18) and (7). The time $t_0$ of the thin-film curve and the final grain density $\rho$ together fix both parameters of the model:

$$J=\frac{\rho}{t_0\,\Gamma(4/3)},\qquad v=\frac{1}{t_0}\sqrt{\frac{3\,\Gamma(4/3)}{\pi\rho}}.$$